# Real Plane-Wave Coefficients, Real Wavefunctions, and Two Bands per FFT: test program

```python
"""
Result under test, for a spinless electron in a real periodic potential V:
  * V(-r) = V(r): plane-wave coefficients c(G) can be made real at every k;
  * any real V: the Bloch function psi can be made real only if 2k is a
    reciprocal vector, and then c(-G-2k) = conj(c(G)).
Either property halves the storage and lets one complex FFT carry two bands.

Symbols: psi = exp(i k.r) u(r), u(r) = sum_G c(G) exp(i G.r), sum |c|^2 = 1.
kappa and m are k and G in units of the reciprocal basis vectors; frac holds
positions in units of the cell vectors. Hartree atomic units throughout.
Matrices are built by explicit quadrature of plane waves, without any FFT.
"""
import numpy as np

NGRID = 20
ECUT = 8.0
NBANDS = 4
CELL = np.array([[6.0, 0.0], [2.0, 5.0]])
V10, V01, V11, SINE = -0.25, -0.20, -0.15, 0.20
FIELD = 0.8
rng = np.random.default_rng(7)
axis = np.arange(NGRID)
frac = np.stack(np.meshgrid(axis, axis, indexing="ij"), -1).reshape(-1, 2) / NGRID
NPTS = len(frac)


def potential(x, sine):
    """Real potential; it has an inversion centre only when sine = 0."""
    p, q = 2 * np.pi * x[:, 0], 2 * np.pi * x[:, 1]
    return 2 * (V10 * np.cos(p) + V01 * np.cos(q) + V11 * np.cos(p + q)
                + sine * np.sin(p + q))


def solve(kappa, v, vector_potential=None, cell=CELL):
    """Diagonalize (p+A)^2/2 + V; eigenvectors get random phases."""
    recip = 2 * np.pi * np.linalg.inv(cell).T
    r = np.arange(-8, 9)
    m = np.stack(np.meshgrid(r, r, indexing="ij"), -1).reshape(-1, 2)
    kinetic = 0.5 * np.sum(((m + kappa) @ recip) ** 2, axis=1)
    m = m[kinetic <= ECUT + 1e-9]
    momentum = (m + kappa) @ recip
    waves = np.exp(2j * np.pi * frac @ m.T)
    vmat = waves.conj().T @ (v[:, None] * waves) / NPTS
    h = vmat.copy()
    for j in range(2):
        d = waves * momentum[:, j]
        if vector_potential is not None:
            d = d + vector_potential[:, j, None] * waves
        h += d.conj().T @ d / (2 * NPTS)
    e, c = np.linalg.eigh(h)
    c = c * np.exp(2j * np.pi * rng.random(len(e)))
    return dict(kappa=np.array(kappa), e=e, c=c, m=m, waves=waves, vmat=vmat, h=h)


def coefficient_reality(c):
    """Equals 1 for each column that is a phase times a real vector."""
    return np.abs(np.sum(c * c, axis=0))


def bloch_function(s, c):
    phase = np.exp(2j * np.pi * frac @ s["kappa"])
    return phase.reshape((-1,) + (1,) * (c.ndim - 1)) * (s["waves"] @ c)


def wave_reality(s, c):
    """Equals 1 where psi has one constant phase on the cell grid."""
    psi = bloch_function(s, c)
    return np.abs(np.mean(psi ** 2, axis=0)) / np.mean(np.abs(psi) ** 2, axis=0)


def find(m, targets):
    lookup = {tuple(v): i for i, v in enumerate(m)}
    return np.array([lookup[tuple(v)] for v in targets])


def partners(s):
    return find(s["m"], -s["m"] - np.rint(2 * s["kappa"]).astype(int))


def fix_phase(c, partner):
    """Remove the free phase, then choose the sign of the largest real part."""
    c = c * np.exp(-0.5j * np.angle(np.sum(c * c[partner])))
    return c * np.sign(c.real[np.argmax(np.abs(c.real))])


def to_grid(c, m):
    box = np.zeros((NGRID, NGRID), complex)
    box[m[:, 0], m[:, 1]] = c
    return np.fft.ifft2(box) * NPTS


def to_sphere(f, m):
    return (np.fft.fft2(f) / NPTS)[m[:, 0], m[:, 1]]


def biggest(x):
    return float(np.max(np.abs(x)))


def show(z):
    return f"{z.real:+.5f} {z.imag:+.5f}i"


v_even, v_uneven = potential(frac, 0.0), potential(frac, SINE)
K_GEN, K_X, K_0, K_Y = (0.2, 0.3), (0.5, 0.0), (0.0, 0.0), (0.0, 0.5)
print(f"cell vectors (bohr): {CELL[0]}, {CELL[1]}")
print(f"V coefficients 10, 01, 11 (hartree): {V10}, {V01}, {V11}")
print(f"sine coefficient of uneven V (hartree): {SINE}")
print(f"cutoff (hartree): {ECUT}; grid: {NGRID} x {NGRID}")
print("reality measures, minimum and maximum over the lowest", NBANDS, "bands")

# Reality of coefficients and of wavefunctions in all symmetry cases.
runs = {}
for vname, v in (("even", v_even), ("uneven", v_uneven)):
    for kname, kappa in (("general", K_GEN), ("X", K_X), ("Gamma", K_0)):
        s = solve(kappa, v)
        runs[vname, kname] = s
        assert np.min(np.diff(s["e"][:NBANDS + 1])) > 1e-4
        c = s["c"][:, :NBANDS]
        rc, rw = coefficient_reality(c), wave_reality(s, c)
        if vname == "even":
            assert biggest(rc - 1) < 1e-9
        else:
            assert rc.min() < 0.99
        if kname == "general":
            assert rw.max() < 0.99
        else:
            assert biggest(rw - 1) < 1e-9
        print(f"{vname} V, k={kname} {kappa}: c {rc.min():.4f} {rc.max():.4f};"
              f" psi {rw.min():.4f} {rw.max():.4f}")

# Time reversal links k to -k, even without inversion.
s = runs["uneven", "general"]
minus = solve((-K_GEN[0], -K_GEN[1]), v_uneven)
assert biggest(s["e"] - minus["e"]) < 1e-9
c_minus = minus["c"][find(minus["m"], -s["m"])][:, :NBANDS]
link = np.abs(np.sum(c_minus * s["c"][:, :NBANDS], axis=0))
assert biggest(link - 1) < 1e-9

# Inversion centre away from the origin.
tau = np.array([0.1, 0.2])
s = solve(K_GEN, potential(frac - tau, 0.0))
c = s["c"][:, :NBANDS]
shifted = coefficient_reality(c)
restored = coefficient_reality(c * np.exp(2j * np.pi * s["m"] @ tau)[:, None])
assert shifted.min() < 0.99 and biggest(restored - 1) < 1e-9
print(f"centre at {tau} (cell units): min c measure {shifted.min():.4f},"
      f" after phase factor {restored.min():.4f}")

# Odd vector potential: inversion survives, time reversal does not.
direction = CELL[1] / np.linalg.norm(CELL[1])
a_field = FIELD * np.sin(2 * np.pi * frac[:, 0])[:, None] * direction
s = solve(K_GEN, v_even, a_field)
minus = solve((-K_GEN[0], -K_GEN[1]), v_even, a_field)
assert biggest(s["e"] - minus["e"]) < 1e-9
magnetic_c = coefficient_reality(s["c"][:, :NBANDS]).min()
s = solve(K_Y, v_even, a_field)
magnetic_w = wave_reality(s, s["c"][:, :NBANDS]).min()
assert magnetic_c < 0.99 and magnetic_w < 0.99
print(f"vector potential amplitude (atomic units): {FIELD}")
print(f"with it: min c measure at general k {magnetic_c:.4f};"
      f" min psi measure at k={K_Y} {magnetic_w:.4f}")

# A degenerate level needs a rotation, not just a phase.
square = np.diag([6.0, 6.0])
v_square = 2 * V10 * np.cos(2 * np.pi * frac).sum(axis=1)
s = solve(K_0, v_square, cell=square)
assert abs(s["e"][2] - s["e"][1]) < 1e-9 and s["e"][3] - s["e"][2] > 1e-4
_, real_vectors = np.linalg.eigh(s["h"].real)
x, y = real_vectors[:, 1], real_vectors[:, 2]
mixed = np.stack([x + 1j * y, x - 1j * y], axis=1) / np.sqrt(2)
left, singular, _ = np.linalg.svd(np.hstack([mixed.real, mixed.imag]),
                                  full_matrices=False)
basis = left[:, :2]
assert coefficient_reality(mixed).max() < 1e-9
assert biggest(singular - np.array([1, 1, 0, 0])) < 1e-9
assert biggest(s["h"] @ basis - s["e"][1] * basis) < 1e-9
print(f"square cell, side {square[0, 0]} bohr, degenerate energy (hartree):"
      f" {s['e'][1]:.5f}")
print("mixed pair: c measure", f"{coefficient_reality(mixed).max():.4f};",
      "singular values", " ".join(f"{abs(z):.4f}" for z in singular))

# Half storage and its inner product at invariant momenta, uneven V.
for kname in ("Gamma", "X"):
    s = runs["uneven", kname]
    p = partners(s)
    index = np.arange(len(p))
    keep = index[index <= p]
    weight = np.where(keep == p[keep], 1.0, 2.0)
    c1, c2 = (fix_phase(s["c"][:, j], p) for j in (0, 1))
    rebuilt = np.zeros(len(p), complex)
    rebuilt[p[keep]] = c1[keep].conj()
    rebuilt[keep] = c1[keep]
    assert biggest(rebuilt - c1) < 1e-9
    vc2 = s["vmat"] @ c2
    full = np.vdot(c1, vc2)
    half = np.sum(weight * (c1[keep].conj() * vc2[keep]).real)
    assert abs(full - half) < 1e-9
    n_self = int(np.sum(keep == p[keep]))
    n_real = 2 * len(keep) - n_self
    assert n_real == len(p) and n_self == (1 if kname == "Gamma" else 0)
    assert biggest(c1[keep][keep == p[keep]].imag if n_self else 0) < 1e-9
    print(f"{kname}: plane waves {len(p)}, kept {len(keep)}, self-paired {n_self};"
          f" real numbers {2 * len(p)} -> {n_real}")
    print(f"{kname}: <1|V|2> full {full.real:+.6f}, half {half:+.6f} hartree")

# Both symmetries at X: real coefficients and definite parity.
s = runs["even", "X"]
p, identity = partners(s), np.arange(len(s["m"]))
parities = []
for j in range(NBANDS):
    c = fix_phase(s["c"][:, j], identity)
    eta = np.sum(c * c[p]).real
    assert abs(abs(eta) - 1) < 1e-9 and biggest(c[p] - eta * c) < 1e-9
    psi = bloch_function(s, c)
    assert biggest(psi.imag if eta > 0 else psi.real) < 1e-9
    parities.append(int(round(eta)))
assert set(parities) == {1, -1}
print("even V, X: parities of lowest bands", parities)

# Two bands in one FFT at a general k, by inversion.
s = runs["even", "general"]
m, identity = s["m"], np.arange(len(s["m"]))
c1, c2 = (fix_phase(s["c"][:, j], identity) for j in (0, 1))
assert max(biggest(c1.imag), biggest(c2.imag)) < 1e-9
c1, c2 = c1.real, c2.real
f = to_grid(c1 + 1j * c2, m)
f_inv = f[np.ix_(-axis % NGRID, -axis % NGRID)]
u1, u2 = (f + f_inv.conj()) / 2, (f - f_inv.conj()) / 2j
direct1, direct2 = ((s["waves"] @ c).reshape(NGRID, NGRID) for c in (c1, c2))
unpack_error = max(biggest(u1 - direct1), biggest(u2 - direct2))
packed = to_sphere(v_even.reshape(NGRID, NGRID) * f, m)
apply_error = max(biggest(packed.real - s["vmat"] @ c1),
                  biggest(packed.imag - s["vmat"] @ c2))
density = np.abs(direct1) ** 2 + np.abs(direct2) ** 2
even_part = (np.abs(f) ** 2 + np.abs(f_inv) ** 2) / 2
raw_error = biggest(np.abs(f) ** 2 - density)
assert max(unpack_error, apply_error, biggest(even_part - density)) < 1e-9
assert raw_error > 1e-2
wrong = to_sphere(v_uneven.reshape(NGRID, NGRID) * f, m)
wrong_error = biggest(wrong.real - runs["uneven", "general"]["vmat"] @ c1)
assert wrong_error > 1e-2
g0 = int(find(m, [(0, 0)])[0])
i, j = 3, 5
print(f"general k, even V: plane waves {len(m)}, energies (hartree)",
      " ".join(f"{e:.5f}" for e in s["e"][:NBANDS]))
print(f"c1(0), c2(0): {c1[g0]:+.5f}, {c2[g0]:+.5f}")
print(f"grid point ({i},{j}): f(r) {show(f[i, j])}; f(-r) {show(f_inv[i, j])}")
print(f"unpacked: u1 {show(u1[i, j])}; u2 {show(u2[i, j])}")
print(f"direct sum: u1 {show(direct1[i, j])}; u2 {show(direct2[i, j])}")
print(f"packed V product at G=0 (hartree): {show(packed[g0])}")
print(f"largest unpacking error {unpack_error:.1e}; V product {apply_error:.1e}")
print(f"density error of raw |f|^2 (mean density 1 per band): {raw_error:.4f}")
print(f"V-product error if V is uneven (hartree): {wrong_error:.4f}")

# Two bands in one FFT at X, by time reversal, without inversion.
s = runs["uneven", "X"]
m, p = s["m"], partners(s)
c1, c2 = (fix_phase(s["c"][:, j], p) for j in (0, 1))
f = to_grid(c1 + 1j * c2, m)
phase = np.exp(2j * np.pi * frac @ s["kappa"]).reshape(NGRID, NGRID)
psi = phase * f
psi1, psi2 = (bloch_function(s, c).reshape(NGRID, NGRID) for c in (c1, c2))
assert max(biggest(psi.real - psi1), biggest(psi.imag - psi2)) < 1e-9
assert biggest(np.abs(f) ** 2 - np.abs(psi1) ** 2 - np.abs(psi2) ** 2) < 1e-9
u_imag = biggest((psi1 / phase).imag)
assert u_imag > 1e-2
packed = to_sphere(v_uneven.reshape(NGRID, NGRID) * f, m)
vc1 = (packed + packed[p].conj()) / 2
vc2 = (packed - packed[p].conj()) / 2j
x_error = max(biggest(vc1 - s["vmat"] @ c1), biggest(vc2 - s["vmat"] @ c2))
assert x_error < 1e-9
g0 = int(find(m, [(0, 0)])[0])
print("X, uneven V: energies (hartree)",
      " ".join(f"{e:.5f}" for e in s["e"][:NBANDS]))
print(f"c1 at G=0: {show(c1[g0])}; at partner {m[p[g0]]}: {show(c1[p[g0]])}")
print(f"F at G=0: {show(packed[g0])}; at partner: {show(packed[p[g0]])} hartree")
print(f"split at G=0: Vc1 {show(vc1[g0])}; Vc2 {show(vc2[g0])} hartree")
print(f"largest V-product error (hartree): {x_error:.1e}")
print(f"largest imaginary part of u1 while psi1 is real: {u_imag:.4f}")
print("no test failed")
```

It prints:

```
cell vectors (bohr): [6. 0.], [2. 5.]
V coefficients 10, 01, 11 (hartree): -0.25, -0.2, -0.15
sine coefficient of uneven V (hartree): 0.2
cutoff (hartree): 8.0; grid: 20 x 20
reality measures, minimum and maximum over the lowest 4 bands
even V, k=general (0.2, 0.3): c 1.0000 1.0000; psi 0.1244 0.6778
even V, k=X (0.5, 0.0): c 1.0000 1.0000; psi 1.0000 1.0000
even V, k=Gamma (0.0, 0.0): c 1.0000 1.0000; psi 1.0000 1.0000
uneven V, k=general (0.2, 0.3): c 0.4035 0.8316; psi 0.1106 0.5662
uneven V, k=X (0.5, 0.0): c 0.5798 0.8481; psi 1.0000 1.0000
uneven V, k=Gamma (0.0, 0.0): c 0.6272 0.8620; psi 1.0000 1.0000
centre at [0.1 0.2] (cell units): min c measure 0.2163, after phase factor 1.0000
vector potential amplitude (atomic units): 0.8
with it: min c measure at general k 0.2442; min psi measure at k=(0.0, 0.5) 0.3593
square cell, side 6.0 bohr, degenerate energy (hartree): 0.33236
mixed pair: c measure 0.0000; singular values 1.0000 1.0000 0.0000 0.0000
Gamma: plane waves 37, kept 19, self-paired 1; real numbers 74 -> 37
Gamma: <1|V|2> full -0.024784, half -0.024784 hartree
X: plane waves 40, kept 20, self-paired 0; real numbers 80 -> 40
X: <1|V|2> full -0.032191, half -0.032191 hartree
even V, X: parities of lowest bands [1, -1, -1, 1]
general k, even V: plane waves 36, energies (hartree) -0.35859 0.30180 0.39534 0.77328
c1(0), c2(0): +0.73334, -0.48529
grid point (3,5): f(r) +1.63196 -1.45156i; f(-r) -0.41413 -0.74590i
unpacked: u1 +0.60892 -0.35283i; u2 -1.09873 -1.02304i
direct sum: u1 +0.60892 -0.35283i; u2 -1.09873 -1.02304i
packed V product at G=0 (hartree): -0.31058 -0.11495i
largest unpacking error 1.4e-15; V product 2.2e-16
density error of raw |f|^2 (mean density 1 per band): 6.8436
V-product error if V is uneven (hartree): 0.1790
X, uneven V: energies (hartree) -0.43599 0.18094 0.46663 0.73386
c1 at G=0: +0.59682 +0.07035i; at partner [-1  0]: +0.59682 -0.07035i
F at G=0: -0.36848 -0.04455i; at partner: -0.34173 +0.03917i hartree
split at G=0: Vc1 -0.35511 -0.04186i; Vc2 -0.00269 +0.01337i hartree
largest V-product error (hartree): 4.4e-16
largest imaginary part of u1 while psi1 is real: 1.1950
no test failed
```
